# Adiabatic heating of a racetrack by a nanosecond current pulse: test program

```python
# Result under test: a track heated without loss by a current pulse warms by
#     rise = resistivity * current_density**2 * duration / heat_capacity.
# resistivity in ohm m, current_density in A/m2, duration in s,
# heat_capacity per volume in J/(m3 K), rise in K.
# The program also sizes heat loss to an oxide support, pulse edges,
# temperature-dependent properties and the electron-lattice lag.
import numpy as np
from scipy.constants import e as charge, m_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfcx
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu

# Pulse and track
resistivity = 200e-9
heat_capacity = 3.5e6
current_density = 1e12
duration = 1e-9
start_temperature = 300.0
thickness, width, length = 20e-9, 200e-9, 5e-6

# Rough typical values for a nickel-iron track on silicon oxide
k_oxide, c_oxide, oxide_depth = 1.4, 1.65e6, 300e-9
k_track = 37.0               # W/(m K)
contact_conductance = 1e8    # W/(m2 K)
alpha = 2e-3                 # relative resistivity change per K
beta = 1e-3                  # relative heat-capacity change per K
edge_time = 0.1e-9           # linear rise time and fall time
coupling = 5e17              # electron-lattice coupling, W/(m3 K)
c_electron = 3e5             # electron heat capacity, J/(m3 K)

power_density = resistivity * current_density**2
rise = power_density * duration / heat_capacity
assert abs(rise - 57) < 0.5

# Joule heat from free flights of carriers between random collisions
carrier_density = 1e29
free_time = m_e / (carrier_density * charge**2 * resistivity)
field = resistivity * current_density
acceleration = charge * field / m_e
mean_path = quad(lambda u: np.exp(-u) * 0.5 * u**2, 0, 60)[0]
mean_square = quad(lambda u: np.exp(-u) * u**2, 0, 60)[0]
drift = acceleration * free_time * mean_path
flight_current = carrier_density * charge * drift
energy_per_hit = 0.5 * m_e * (acceleration * free_time)**2 * mean_square
flight_heat = carrier_density * energy_per_hit / free_time
assert abs(flight_current / current_density - 1) < 1e-8
assert abs(flight_heat / power_density - 1) < 1e-8

# Pulse with linear edges, same width at half maximum
def pulse(t):
    return np.interp(t, [0, edge_time, duration, duration + edge_time],
                     [0, 1, 1, 0])

corners = [0, edge_time, duration, duration + edge_time]
square_integral = sum(quad(lambda t: pulse(t)**2, a, b, epsabs=1e-20)[0]
                      for a, b in zip(corners[:-1], corners[1:]))
rise_edges = power_density * square_integral / heat_capacity
edge_formula = rise * (1 - edge_time / (3 * duration))
assert abs(rise_edges / edge_formula - 1) < 1e-7

# Properties that change with temperature; time in units of the pulse
def warming(a, b):
    answer = solve_ivp(lambda s, y: rise * (1 + a * y) / (1 + b * y),
                       (0, 1), [0.0], rtol=1e-10, atol=1e-10)
    assert answer.success
    return answer.y[0, -1]

rise_alpha = (np.exp(alpha * rise) - 1) / alpha
assert abs(warming(alpha, 0) / rise_alpha - 1) < 1e-7
rise_both = warming(alpha, beta)
assert rise < rise_both < rise_alpha

# Electrons are heated first and pass the heat to the lattice
c_lattice = heat_capacity - c_electron
def two_temperatures(s, y):
    flow = coupling * (y[0] - y[1])
    return [duration * (power_density - flow) / c_electron,
            duration * flow / c_lattice]

two = solve_ivp(two_temperatures, (0, 1), [0.0, 0.0], method="Radau",
                rtol=1e-8, atol=1e-9)
assert two.success
lag = power_density * c_lattice / (coupling * heat_capacity)
assert abs((two.y[0, -1] - two.y[1, -1]) / lag - 1) < 1e-4

# Wide film at uniform temperature, in perfect contact with a half-space:
# fraction of the adiabatic rise that remains
def retained(x):
    return (2 * x / np.sqrt(np.pi) - 1 + erfcx(x)) / x**2

effusivity = np.sqrt(k_oxide * c_oxide)
loss_time = (heat_capacity * thickness / effusivity)**2
loss_number = np.sqrt(duration / loss_time)
wide_fraction = retained(loss_number)
small = 0.01
short_series = 1 - 4 * small / (3 * np.sqrt(np.pi)) + small**2 / 2
assert abs(retained(small) - short_series) < 1e-6

# Heat equation in the cross-section; left side is the symmetry plane
def cross_section(film_columns, columns, contact, k_film, steps=400):
    hx, hz = 5e-9, 2.5e-9
    film_rows = round(thickness / hz)
    rows = film_rows + round(oxide_depth / hz)
    k = np.full((rows, columns), k_oxide)
    c = np.full((rows, columns), c_oxide)
    k[:film_rows], c[:film_rows] = 1e-9, 1e3    # empty space beside track
    film = np.zeros((rows, columns), dtype=bool)
    film[:film_rows, :film_columns] = True
    k[film], c[film] = k_film, heat_capacity
    resist_z = hz / (2 * k[:-1]) + hz / (2 * k[1:])
    resist_z[film_rows - 1] += 1 / contact
    resist_x = hx / (2 * k[:, :-1]) + hx / (2 * k[:, 1:])
    cell = np.arange(rows * columns).reshape(rows, columns)
    first = np.concatenate([cell[:-1].ravel(), cell[:, :-1].ravel()])
    second = np.concatenate([cell[1:].ravel(), cell[:, 1:].ravel()])
    link = np.concatenate([(hx / resist_z).ravel(), (hz / resist_x).ravel()])
    size = rows * columns
    off = coo_matrix((link, (first, second)), shape=(size, size))
    off = (off + off.T).tocsr()
    conduction = diags(np.asarray(off.sum(axis=1)).ravel()) - off
    capacity = c.ravel() * hx * hz
    source = film.ravel() * power_density * hx * hz
    storage = diags(capacity * steps / duration)
    solver = splu((storage + conduction / 2).tocsc())
    right = (storage - conduction / 2).tocsr()
    temperature = np.zeros(size)
    for _ in range(steps):
        temperature = solver.solve(right @ temperature + source)
    supplied = source.sum() * duration
    assert abs(capacity @ temperature / supplied - 1) < 1e-7
    table = temperature.reshape(rows, columns)
    assert abs(table[-1]).max() < 0.01          # oxide deep enough
    if film_columns < columns:
        assert abs(table[film_rows:, -1]).max() < 0.05
    return table[film].mean()

perfect = 1e15
half_columns = round(width / 2 / 5e-9)
isolated_rise = cross_section(half_columns, 60, 1e-3, k_track)
assert abs(isolated_rise / rise - 1) < 1e-5
wide_numeric = cross_section(2, 2, perfect, 1000.0)
assert abs(wide_numeric / (rise * wide_fraction) - 1) < 0.01
strip_perfect = cross_section(half_columns, 60, perfect, k_track)
strip_contact = cross_section(half_columns, 60, contact_conductance, k_track)
assert strip_perfect < wide_numeric < rise
assert strip_perfect < strip_contact < rise

# Conditions for a ten percent loss, and current for a chosen rise
x_ten = brentq(lambda x: retained(x) - 0.9, 0.01, 1)
time_ten = x_ten**2 * loss_time
thickness_ten = effusivity * np.sqrt(duration) / (heat_capacity * x_ten)
current_ten = np.sqrt(10 * heat_capacity / (resistivity * duration))

area = width * thickness
current = current_density * area
resistance = resistivity * length / area
power = current**2 * resistance

def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}")

show("resistivity", resistivity * 1e9, "nohm m", ".0f")
show("heat capacity", heat_capacity / 1e6, "MJ/(m3 K)")
show("current density", current_density, "A/m2", ".1e")
show("current density, converted", current_density / 1e4, "A/cm2", ".1e")
show("pulse length", duration * 1e9, "ns")
show("start temperature", start_temperature, "K", ".0f")
show("track thickness", thickness * 1e9, "nm", ".0f")
show("track width", width * 1e9, "nm", ".0f")
show("track length", length * 1e6, "um")
show("electric field", field / 1e6, "V/um", ".3f")
show("heat per volume and time", power_density, "W/m3", ".2e")
show("heat per volume in pulse", power_density * duration, "J/m3", ".2e")
show("current", current * 1e3, "mA")
show("resistance", resistance, "ohm", ".1f")
show("voltage", current * resistance, "V")
show("power", power * 1e3, "mW")
show("pulse energy", power * duration * 1e12, "pJ")
show("track heat capacity", heat_capacity * area * length, "J/K", ".2e")
show("ADIABATIC RISE", rise, "K")
show("adiabatic final temperature", start_temperature + rise, "K", ".1f")
show("adiabatic rise, isolated strip solved", isolated_rise, "K")
show("edge duration", edge_time * 1e9, "ns")
show("adiabatic rise with pulse edges", rise_edges, "K")
show("resistivity coefficient", alpha, "1/K", ".4f")
show("heat-capacity coefficient", beta, "1/K", ".4f")
show("adiabatic rise, changing resistivity", rise_alpha, "K")
show("adiabatic rise, both changing", rise_both, "K")
show("electron-lattice coupling", coupling, "W/(m3 K)", ".1e")
show("electron heat capacity", c_electron / 1e6, "MJ/(m3 K)")
show("electron lead over lattice", lag, "K")
show("oxide conductivity", k_oxide, "W/(m K)")
show("oxide heat capacity", c_oxide / 1e6, "MJ/(m3 K)")
show("oxide thickness", oxide_depth * 1e9, "nm", ".0f")
show("track thermal conductivity", k_track, "W/(m K)", ".0f")
show("contact conductance", contact_conductance, "W/(m2 K)", ".1e")
show("oxide effusivity", effusivity, "J/(m2 K s^0.5)", ".0f")
show("loss time (C d/e)^2", loss_time * 1e9, "ns")
show("loss number x", loss_number, "(no unit)", ".3f")
show("retained fraction, wide film", wide_fraction, "(no unit)", ".3f")
show("rise, wide film, formula", rise * wide_fraction, "K", ".1f")
show("rise, wide film, heat equation", wide_numeric, "K", ".1f")
show("rise, strip, perfect contact, coarse mesh", strip_perfect, "K", ".1f")
show("rise, strip, imperfect contact", strip_contact, "K", ".1f")
show("heat lost, strip, perfect contact",
     100 * (1 - strip_perfect / rise), "%", ".0f")
show("heat lost, strip, imperfect contact",
     100 * (1 - strip_contact / rise), "%", ".0f")
show("loss number for 10% loss", x_ten, "(no unit)", ".3f")
show("pulse for 10% loss, wide 20 nm film, perfect contact", time_ten * 1e9, "ns", ".3f")
show("thickness for 10% loss at 1 ns, wide film, perfect contact", thickness_ten * 1e9, "nm", ".0f")
show("current density for 10 K adiabatic", current_ten, "A/m2", ".2e")
print("all good")
```

Printed output:

```
resistivity: 200 nohm m
heat capacity: 3.50 MJ/(m3 K)
current density: 1.0e+12 A/m2
current density, converted: 1.0e+08 A/cm2
pulse length: 1.00 ns
start temperature: 300 K
track thickness: 20 nm
track width: 200 nm
track length: 5.00 um
electric field: 0.200 V/um
heat per volume and time: 2.00e+17 W/m3
heat per volume in pulse: 2.00e+08 J/m3
current: 4.00 mA
resistance: 250.0 ohm
voltage: 1.00 V
power: 4.00 mW
pulse energy: 4.00 pJ
track heat capacity: 7.00e-14 J/K
ADIABATIC RISE: 57.14 K
adiabatic final temperature: 357.1 K
adiabatic rise, isolated strip solved: 57.14 K
edge duration: 0.10 ns
adiabatic rise with pulse edges: 55.24 K
resistivity coefficient: 0.0020 1/K
heat-capacity coefficient: 0.0010 1/K
adiabatic rise, changing resistivity: 60.54 K
adiabatic rise, both changing: 58.74 K
electron-lattice coupling: 5.0e+17 W/(m3 K)
electron heat capacity: 0.30 MJ/(m3 K)
electron lead over lattice: 0.37 K
oxide conductivity: 1.40 W/(m K)
oxide heat capacity: 1.65 MJ/(m3 K)
oxide thickness: 300 nm
track thermal conductivity: 37 W/(m K)
contact conductance: 1.0e+08 W/(m2 K)
oxide effusivity: 1520 J/(m2 K s^0.5)
loss time (C d/e)^2: 2.12 ns
loss number x: 0.687 (no unit)
retained fraction, wide film: 0.649 (no unit)
rise, wide film, formula: 37.1 K
rise, wide film, heat equation: 37.1 K
rise, strip, perfect contact, coarse mesh: 36.1 K
rise, strip, imperfect contact: 42.7 K
heat lost, strip, perfect contact: 37 %
heat lost, strip, imperfect contact: 25 %
loss number for 10% loss: 0.146 (no unit)
pulse for 10% loss, wide 20 nm film, perfect contact: 0.045 ns
thickness for 10% loss at 1 ns, wide film, perfect contact: 94 nm
current density for 10 K adiabatic: 4.18e+11 A/m2
all good
```
